# Einstein's random-phase model of heat conduction

Six problems lead from a single oscillator to the thermal conductivity of a model glass. At each **Pause and predict**, write down an answer before reading on.

**Premises and conventions**

- Identical atoms of number density $n$ sit on a simple cubic lattice of spacing $a=n^{-1/3}$.
- Each atom is three independent harmonic oscillators of one angular frequency $\omega$. The Einstein temperature is $\Theta_E=\hbar\omega/k_B$, and $x=\Theta_E/T$.
- An atom is coupled to the 26 neighbours that complete the $3\times3\times3$ block around it. The block has 27 atoms, the central one included.
- Phase memory lasts half a period, $\tau=\pi/\omega$. In this time each oscillator passes to every atom of its block, itself included, an amplitude $1/\sqrt{27}$ times its own. The arriving contributions have independent, uniformly distributed phases.
- The temperature varies along one cube axis, $z$, and differs little between adjacent layers. Each layer has a local temperature.

## Problem 1. How much energy does an atom store per kelvin?

Find the heat capacity $c$ of one atom at fixed $\omega$.

**Solution.** The mean energy of three oscillators is

$$E(T)=3\hbar\omega\left(\frac12+\frac{1}{e^{x}-1}\right).$$

The zero-point term does not depend on $T$. Differentiating the other term, with $dx/dT=-x/T$, gives

$$c=\frac{dE}{dT}=3k_B f(x),\qquad f(x)=\frac{x^2e^x}{(e^x-1)^2}.$$

**Pause and predict.** Contributions from 27 atoms now meet at one atom. Do their amplitudes add, or their energies?

## Problem 2. What do random phases do?

Find the mean energy of an atom after one half-period.

**Solution.** Take two contributions with amplitudes $A$ and $B$ and phase difference $\delta$. The squared amplitude of their sum is

$$A^2+B^2+2AB\cos\delta .$$

Averaged over a uniform $\delta$, the cosine vanishes and $A^2+B^2$ remains. The same holds for every pair among the 27 contributions. Oscillator energy is proportional to squared amplitude, so the energies add:

$$E'=\frac{1}{27}\sum_{\text{block}}E_m .$$

Each atom hands out 27 shares of $1/27$, so the mean total energy is conserved. The model applies this rule to the quantum mean energies of Problem 1. The zero-point energy is equal on all atoms, and the averaging leaves it unchanged.

**Pause and predict.** Draw a plane between two adjacent atomic layers normal to $z$. What fraction of an atom's energy crosses it in one half-period?

## Problem 3. How large is the heat flux?

Find the flux $J$ through that plane and the thermal diffusivity $D$.

**Solution.** The block consists of three layers of 9 atoms. An atom therefore sends $9/27=1/3$ of its energy to the layer above, $1/3$ to the layer below, and leaves $1/3$ in its own layer.

Number the layers by $l$. Each atom occupies an area $a^2$ of its layer, and the block reaches one layer to either side. Across the plane between $l$ and $l+1$, the net flux is

$$J=\frac{1}{a^2\tau}\,\frac{E_l-E_{l+1}}{3}.$$

For a small temperature difference, $E_l-E_{l+1}=-c\,a\,dT/dz$. Hence

$$J=-\frac{c}{3a\tau}\frac{dT}{dz},\qquad \kappa=\frac{c}{3a\tau}.$$

The heat capacity per volume is $nc=c/a^3$, so

$$D=\frac{\kappa}{nc}=\frac{a^2}{3\tau}.$$

**Check with a wave-shaped profile.** Let the excess layer energy vary as $\cos(ql)$. One half-period multiplies it by

$$\frac{1+2\cos q}{3}=1-\frac{q^2}{3}+\dots$$

Diffusion multiplies it by $e^{-Dq^2\tau/a^2}=1-Dq^2\tau/a^2+\dots$ The two agree at order $q^2$ for $D=a^2/(3\tau)$.

**Pause and predict.** Neither $a$ nor $\tau$ depends on $T$ in this model. Which factor will carry the temperature dependence of $\kappa$?

## Problem 4. Assemble the conductivity

Express $\kappa$ through $n$, $\Theta_E$ and $T$.

**Solution.** Insert $c=3k_Bf$, $1/a=n^{1/3}$ and $1/\tau=\omega/\pi$:

$$\kappa=\frac{3k_Bf\,n^{1/3}}{3}\,\frac{\omega}{\pi}.$$

With $\omega=k_B\Theta_E/\hbar$ this becomes

$$\boxed{\kappa_E=\frac{k_B^2}{\pi\hbar}\,n^{1/3}\,\Theta_E\,\frac{x^2e^x}{(e^x-1)^2}}$$

The temperature dependence is that of the heat capacity.

The numerical prefactor belongs to the sharing rule. If an atom kept nothing and gave $1/26$ of its energy to each neighbour, the fraction crossing the plane would be $9/26$ in place of $9/27$, and $\kappa$ would be larger by the factor $27/26$.

**Pause and predict.** Sketch $\kappa_E$ against $T$ at fixed $n$ and $\Theta_E$. What happens at the two ends?

## Problem 5. Hot and cold limits

Find both limits, and show that $\kappa_E$ rises steadily between them.

**Solution.** For $T\gg\Theta_E$, $x\to0$ and $e^x-1\to x$, so $f\to1$. The conductivity saturates at

$$\kappa_\infty=\frac{k_B^2}{\pi\hbar}\,n^{1/3}\Theta_E .$$

For $T\ll\Theta_E$, $e^x-1$ approaches $e^x$, and

$$\kappa_E\to\kappa_\infty\left(\frac{\Theta_E}{T}\right)^2e^{-\Theta_E/T}.$$

The exponential outweighs the square, so $\kappa_E$ vanishes as $T\to0$.

Between the limits, write

$$f(x)=\left[\frac{x/2}{\sinh(x/2)}\right]^2 .$$

The series $\sinh y/y=1+y^2/6+\dots$ has positive coefficients and grows with $y>0$. Thus $f$ falls as $x$ grows, and $\kappa_E$ rises with $T$. It also follows that each value of $f$ between 0 and 1 belongs to one positive $x$. A heat capacity below $3nk_B$ therefore fixes $\Theta_E$.

**Pause and predict.** You know the atom density of a glass and its heat capacity at one temperature. In what order would you compute $f$, $x$, $\Theta_E$ and $\kappa_E$?

## Problem 6. A model of vitreous silica at 300 K

Represent vitreous silica by the model, counting silicon and oxygen atoms alike. Take an assumed atom density of 6.6 × 10²² cm⁻³ and an assumed heat capacity at constant volume of 1.6 J cm⁻³ K⁻¹ at 300 K. Fit $\Theta_E$ to this heat capacity and find $\kappa_E$. Then predict $\kappa_E$ at 150 K and 600 K with the same $\Theta_E$.

**Solution.**

*Step 1: heat capacity to $f$.* Dividing the heat capacity by $3nk_B$ gives $f=$ 0.585.

*Step 2: $f$ to $\Theta_E$.* The numerical solution of $f(x)=$ 0.585 is $x=$ 2.60. Hence $\Theta_E=xT=$ 781 K.

*Step 3: length and time.* The spacing is $a=$ 0.247 nm. The angular frequency is $\omega=$ 1.02 × 10¹⁴ s⁻¹, and half a period lasts $\tau=$ 30.7 fs. The diffusivity is $D=a^2/(3\tau)=$ 0.664 mm² s⁻¹.

*Step 4: conductivity.* The boxed formula gives

$\kappa_E=$ **1.06 W m⁻¹ K⁻¹** at 300 K.

The product of $D$ and the heat capacity per volume gives the same value. The saturation value for this $\Theta_E$ is $\kappa_\infty=$ 1.82 W m⁻¹ K⁻¹.

**Pause and predict.** If the temperature is halved, does $\kappa_E$ halve as well?

*Step 5: other temperatures.* Keep $n$ and $\Theta_E$, and evaluate $x$ and $f$ anew:

| $T$ (K) | $x$ | $f(x)$ | $\kappa_E$ (W m⁻¹ K⁻¹) |
|---|---|---|---|
| 150 | 5.21 | 0.150 | 0.273 |
| 300 | 2.60 | 0.585 | 1.06 |
| 600 | 1.30 | 0.870 | 1.58 |

Going from 300 K to 150 K multiplies $\kappa_E$ by 0.257, which is less than one half. Going from 300 K to 600 K multiplies it by 1.49, which is less than two, because $f$ cannot exceed 1. These conductivities are those of the model with its assumed density and heat capacity.